# Why an Insulating Island's Tunnelling Height Is Not Its Thickness

An insulating island of fixed thickness 1.0 nm on a metal appears 0.64 nm high at a sample bias of −2 V and 0.79 nm high at +2 V. Both heights come from a one-dimensional barrier model at the same tunnelling current, 1 pA, with every layer held in place. Neither height is the thickness, and their difference is no movement of atoms. The tip follows a surface of equal current, and the film and the vacuum weaken the current at different rates.

## The counter-example

**Geometry.** The metal surface is at \(z=0\), the island fills \(0<z<d\), and the tip stands a vacuum distance \(s_1\) above the island. Over bare metal, at the same bias and current, the vacuum distance is \(s_0\). The tip is therefore at \(d+s_1\) in one place and at \(s_0\) in the other, and the apparent height is

\[
h=d+s_1-s_0 .
\]

It equals \(d\) when \(s_1=s_0\), that is, when the film costs no current.

**Energies.** Energies are measured from the sample Fermi level, and \(v=eV\) with \(e>0\). At positive sample bias \(V\) the tip Fermi level lies at \(v>0\), and electrons run from tip to sample. Tip and metal have the same work function \(\phi=5\) eV and the same Fermi energy above the band bottom, \(E_F=7\) eV. The film's conduction-band edge lies at \(\phi_i=2.5\) eV, its electron mass is \(m_i=0.2\) in units of the free mass \(m_e\), and its relative permittivity is \(\varepsilon=20\). These film values are rough ones for HfO2. The constant \(c=\hbar^2/2m_e=0.0381\) eV nm² converts energies to decay constants.

**Potential.** Let \(F\) be the slope of the electron's potential energy in vacuum. There is no free charge at the film surface, so the displacement is continuous and the slope in the film is \(F/\varepsilon\). The two drops add up to \(v\):

\[
\frac{F}{\varepsilon}d+Fs_1=v
\quad\Rightarrow\quad
F=\frac{v}{s_1+d/\varepsilon}.
\]

The potential energy is then

\[
U=\phi_i+\frac{F}{\varepsilon}z\ \ (0<z<d),\qquad
U=\phi+F\left(\frac d\varepsilon+z-d\right)\ \ (d<z<d+s_1).
\]

Over bare metal, \(d=0\) and \(F=v/s_0\).

**Current.** For one spin-degenerate channel at zero temperature,

\[
I=\frac{e}{\pi\hbar}\left|\int_0^{v}T(E)\,dE\right| .
\]

The transmission \(T\) follows from the Schrödinger equation with \(\psi\) and \(\chi=\psi'/m\) continuous, where \(m\) is the local mass in units of \(m_e\); this conserves current. The barrier is cut into thin slices of constant \(U\). With \(q=\sqrt{m(U-E)/c}\) and \(g=q/m\), a slice of width \(w\) gives

\[
\psi\to\psi\cosh qw+\frac{\chi}{g}\sinh qw,\qquad
\chi\to g\psi\sinh qw+\chi\cosh qw .
\]

If \(E>U\), \(q\) is imaginary and the same formulas describe travelling waves. An electron leaving into the sample has \(\psi=e^{-ik_sz}\), so the recursion starts with \(\psi=1\), \(\chi=-ik_s\). At the tip the wave is a sum of an incoming part \(A\) and a reflected part \(B\): \(\psi=A+B\), \(\chi=-ik_t(A-B)\). Hence \(i\chi/k_t=A-B\), and

\[
A=\tfrac12\left(\psi+\frac{i\chi}{k_t}\right),\qquad T=\frac{k_s}{k_t|A|^2},
\]

with \(k_s=\sqrt{(E+E_F)/c}\) and \(k_t=\sqrt{(E-v+E_F)/c}\). The transmission is the same for the opposite direction of travel, so one formula serves both bias signs. The energy integral is done by Gauss–Legendre quadrature, and \(s_0\) and \(s_1\) are found by a root search for \(I=1\) pA.

| V (V) | \(s_0\) (nm) | \(s_1\) (nm) | \(h\) (nm) |
|---|---|---|---|
| −2.0 | 0.911 | 0.552 | 0.641 |
| −1.0 | 0.859 | 0.517 | 0.658 |
| +1.0 | 0.859 | 0.579 | 0.721 |
| +2.0 | 0.911 | 0.704 | 0.793 |
| +2.5 | 0.938 | 0.787 | 0.849 |
| +3.0 | 0.967 | 0.895 | 0.928 |
| +4.0 | 1.036 | 1.038 | 1.002 |

At −2 V, \(h=1.000+0.552-0.911=0.641\) nm. At +2 V, \(h=1.000+0.704-0.911=0.793\) nm. The bare gap is the same for both signs, as it must be between equal metals. The change of 0.152 nm (1.52 Å) therefore comes entirely from the gap over the island.

## The low-bias height by hand

At vanishing bias the barriers are flat. Their decay constants are

\[
\kappa_v=\sqrt{\phi/c}=11.46\ \text{nm}^{-1},\qquad
\kappa_i=\sqrt{m_i\phi_i/c}=3.62\ \text{nm}^{-1}.
\]

The film attenuates less per nanometre than vacuum, because its barrier is lower and its mass smaller.

The interfaces add a factor. Let \(k=\sqrt{E_F/c}=13.56\) nm⁻¹, \(g_v=\kappa_v\) and \(g_i=\kappa_i/m_i=18.11\) nm⁻¹. At a boundary from metal to a barrier, incident and reflected waves \(1+r\) join a decaying wave of amplitude \(a\):

\[
1+r=a,\qquad ik(1-r)=-ga .
\]

The second equation gives \(1-r=iga/k\). Adding the first gives \(2=a(1+ig/k)\), so \(|a|^2=4k^2/(k^2+g^2)\).

At the film–vacuum boundary, a decaying wave \(b\) and a reflected wave \(r'\) join a decaying vacuum wave \(t\):

\[
b+r'=t,\qquad -g_i(b-r')=-g_vt .
\]

Thus \(b-r'=g_vt/g_i\), and addition gives \(t/b=2g_i/(g_i+g_v)\). The vacuum–tip boundary is common to island and bare metal and cancels from their ratio. At equal vacuum gap the island therefore multiplies the transmission by \(Ce^{-2\kappa_id}\), where

\[
C=\frac{k^2+g_v^2}{k^2+g_i^2}\,\frac{4g_i^2}{(g_i+g_v)^2}=0.924 .
\]

Waves that are reflected and cross a barrier again have been dropped; in the film they are smaller by \(e^{-2\kappa_id}=e^{-7.2}\), under one part in a thousand.

Equal current requires

\[
Ce^{-2\kappa_id-2\kappa_vs_1}=e^{-2\kappa_vs_0}.
\]

Taking logarithms gives \(s_1-s_0=-\kappa_id/\kappa_v+\ln C/(2\kappa_v)\), and adding \(d\) gives

\[
h=d\left(1-\frac{\kappa_i}{\kappa_v}\right)+\frac{\ln C}{2\kappa_v}
=0.684-0.003=0.680\ \text{nm},
\]

where the sum was rounded last. Solving the full model at 1 mV and 0.001 pA also gives 0.680 nm. Even without a bias effect, about a third of the thickness is missing from the height.

## The correct general statement

Let \(|v|<\phi\), and for positive bias let \(v<\phi_i\). Suppose that the barriers are opaque, that the film takes a negligible part of the voltage (\(d/\varepsilon\ll s_1\)), and that the highest occupied energy carries the current. Then, to leading exponential order in this model,

\[
h(V)=d\left[1-\frac{\kappa_i(V)}{K(V)}\right],
\]

\[
K=\int_0^1\sqrt{\frac{\phi-|v|u}{c}}\,du
=\frac{2\left[\phi^{3/2}-(\phi-|v|)^{3/2}\right]}{3|v|\sqrt c},
\]

\[
\kappa_i=\sqrt{\frac{m_i(\phi_i-v)}{c}}\ (v>0),\qquad
\kappa_i=\sqrt{\frac{m_i\phi_i}{c}}\ (v<0).
\]

If in addition \(0<\phi_i\le\phi\), this \(h\) is smaller than \(d\) and increases with \(V\) throughout the stated range.

**Proof of the formula.** Inside a barrier \(\psi''=\kappa^2\psi\). Put \(\psi=e^{-S}\); then \(S'^2-S''=\kappa^2\). If \(|\kappa'|\ll\kappa^2\), the leading solution is \(S'=\kappa\), and the transmission is governed by \(\exp(-2\int\kappa\,dz)\). It grows with energy, so the important electrons are those at the higher of the two Fermi levels.

For \(v>0\) that level is \(E=v\). Over bare metal the barrier above it is

\[
U-E=\phi+v\frac z{s_0}-v=\phi-v\left(1-\frac z{s_0}\right).
\]

With \(u=1-z/s_0\), \(\int\kappa\,dz=s_0K\). For \(v<0\) the level is \(E=0\), the barrier is \(\phi-|v|z/s_0\), and \(u=z/s_0\) gives the same \(K\).

When the voltage falls almost wholly in vacuum, the gap over the island has the same profile stretched to length \(s_1\), so it contributes \(s_1K\). The film contributes \(d\kappa_i\), with barrier \(\phi_i-v\) for \(v>0\) and \(\phi_i\) for \(v<0\). Equal current then means

\[
d\kappa_i+s_1K=s_0K .
\]

Hence \(s_1-s_0=-d\kappa_i/K\), and adding \(d\) gives the formula.

**Proof of the direction.** The integrand of \(K\) falls as \(|v|\) grows for every \(u>0\), so \(K\) falls. At negative bias \(\kappa_i\) is constant. A larger \(|V|\) therefore raises \(\kappa_i/K\) and lowers \(h\).

At positive bias both quantities fall, and their relative rates decide. First,

\[
-\frac{1}{\kappa_i}\frac{d\kappa_i}{dv}=\frac{1}{2(\phi_i-v)} .
\]

Differentiating under the integral gives

\[
-\frac{dK}{dv}=\int_0^1\frac{u}{2(\phi-vu)}\sqrt{\frac{\phi-vu}{c}}\,du .
\]

The fraction \(u/(\phi-vu)\) increases with \(u\) and is below \(1/(\phi-v)\) for \(u<1\). Therefore

\[
-\frac1K\frac{dK}{dv}<\frac1{2(\phi-v)}\le\frac1{2(\phi_i-v)} .
\]

So \(\kappa_i\) falls relatively faster than \(K\), \(\kappa_i/K\) decreases, and \(h\) increases. Since \(\kappa_i/K>0\), \(h<d\). The film mass cancelled from the comparison: it sets the size of the effect, not its direction. ∎

The polarity matters because the film lies on the sample side. At positive bias electrons arrive in the film with energy \(v\), which brings them closer to its band edge. At negative bias they enter it at the sample Fermi level, still 2.5 eV below that edge.

The law also allows \(h<0\), a raised island imaged as a depression, if \(\kappa_i>K\). At low bias this needs \(m_i\phi_i>\phi\).

## Two cases in which the height is known

Replace the film by vacuum, with \(\phi_i=\phi\), \(m_i=1\), \(\varepsilon=1\), and keep it thinner than \(s_0\). The electron then sees one gap of length \(d+s_1\). Equal current requires \(d+s_1=s_0\), so \(h=0\) at every bias.

Replace it instead by the same free-electron metal as the substrate. Electrons cross it without reflection and it holds no field, so equal current requires \(s_1=s_0\), and \(h=d\). This is the case in which height is thickness. A difference in work function or electronic structure between island and substrate removes the guarantee.

## How good is the simple law?

At 2 V,

\[
K=\frac{2(5^{3/2}-3^{3/2})}{3\times2\times\sqrt{0.0381}}=10.22\ \text{nm}^{-1}.
\]

At −2 V the law gives \(1-3.62/10.22=0.646\) nm, against 0.641 nm in the full model. At +2 V, \(\kappa_i=\sqrt{0.2\times0.5/0.0381}=1.62\) nm⁻¹, and the law gives 0.841 nm against 0.793 nm.

The gap of 0.048 nm can be taken apart by solving the model with one simplification after another. Making \(\varepsilon\) infinite raises the height from 0.793 to 0.807 nm. With finite \(\varepsilon\) the film takes \(2\times0.05/(0.704+0.05)=0.13\) eV of the drop, which raises the barriers met by electrons from the tip. Next, requiring equal transmission at \(E=v\) alone, with \(s_0\) kept at its 1 pA value, gives 0.839 nm. The remaining 0.003 nm, found before rounding, is left to matching and to corrections to the exponent.

The energy window is thus the largest part, 0.032 nm. Below the top energy, transmission over the island falls faster than over bare metal, since \(\kappa_i\) rises steeply just below the band edge. Fewer energies contribute, and the tip must come closer.

At very low bias the opposite limit holds: all energies in the window count almost equally, with mean \(v/2\). To first order \(K\) is then constant and \(\kappa_i\) changes by the fraction \(-v/(4\phi_i)\). If the set current is reduced in proportion to \(|V|\), so that the gaps stay finite, the height passes smoothly through zero bias, with a slope of about 0.03 nm/V. The exponent alone gives \(d\kappa_i/(4\phi_i\kappa_v)=0.032\) nm/V for negligible film drop; matching and the film drop change this by a few thousandths. The kink of the simple law at \(V=0\) is an artefact of keeping the top energy alone.

The law also fails at the band edge. At +2.5 V it would give \(h=d\), while the model gives 0.849 nm. The film's own voltage drop lifts its edge above the top electrons, and electrons of lower energy are still attenuated. The largest part of the shortfall has another cause: with no film drop and the top energy alone, \(h\) is still only 0.911 nm. Near the edge \(\kappa_i\) goes to zero, and the exponent no longer outweighs the matching at the film's surfaces. Well above the edge the film no longer attenuates the top electrons exponentially, and at 4 V \(h\) is close to 1.0 nm. It does not settle there: in the same model it falls to 0.95 nm at 6 V. Nor is a height close to \(d\) an exact thickness reading: if the island altered the current at equal gap by a factor of two, \(h\) would shift by about \(\ln2/(2K)\), or 0.04 nm at 4 V, where \(K=8.7\) nm⁻¹.

## What one height cannot tell

Take a second film with mass 0.4 and the other material parameters unchanged. At +1 V and 1 pA it has the same height as the first, 0.721 nm, if its thickness is 1.19 nm instead of 1.00 nm. At +2 V the two heights are 0.837 and 0.793 nm; at −2 V they are 0.603 and 0.641 nm. A single height does not determine thickness unless the film's electronic parameters are known.

Nor does a height that is insensitive to current prove that it is geometric. For the first film at +1 V, raising the current from 1 to 10 pA changes \(h\) by 0.001 nm. The leading law explains this: the setpoint has dropped out of it, while the bias has not.

## Beside a real HfO2 island

The band edge, mass and permittivity are of the rough size used for HfO2, but they vary with the metal, the interface and the film's structure. A film 1 nm thick need not have bulk values. The computed film field is at most 1.8 MV/cm between −2 and +4 V, below a rough breakdown scale of a few MV/cm. Adding neglected effects one at a time, again at 1 pA, gives these heights:

| Added effect | \(h\), −2 V (nm) | \(h\), +2 V (nm) |
|---|---|---|
| none | 0.641 | 0.793 |
| 300 K occupation | 0.641 | 0.794 |
| image force | 0.528 | 0.728 |
| surface dipole | 0.654 | 0.812 |
| transverse motion | 0.579 | 0.710 |
| two-band film | 0.755 | 0.808 |
| all five | 0.601 | 0.688 |

The image force acts in the vacuum gap; the film is treated there as a thick dielectric of optical permittivity 4, and the potential is cut off at the adjoining band edges. The heights that include the image force, alone or with all five effects, carry a numerical error of about 0.001 nm. Including the metal behind the 1 nm film in the image force would raise them by 0.002 to 0.004 nm. The image force on the electron inside the film is left out; with a cut-off 0.05 to 0.1 nm from the film's surfaces it would raise the heights of the image-force row by a further 0.02 nm or so at both biases. The dipole lowers the vacuum level at the film surface by 0.5 eV. Transverse motion sums over the channels of a 1 nm² tip area, with transverse energies up to 4 eV; a tenfold larger or smaller area raises or lowers these heights by 0.003 to 0.008 nm. The two-band case multiplies \(\kappa_i^2\) by \(1-(U-E)/E_g\), with a rough gap \(E_g=5.8\) eV, because the valence band also shapes the decay.

Single effects move the height by up to 0.11 nm. The rise from −2 to +2 V lies between 0.05 and 0.20 nm for single effects and is 0.09 nm with all five. Its sign survives in each case, but its size runs from about a third of the reference value to about 1.3 times that value. This range holds only for the film parameters used here: with the band edge at 3.0 eV instead of 2.5 eV, the two-band film alone gives a rise of only 0.014 nm; the rise vanishes near 3.2 eV, and at 3.4 eV it has become a fall of just under 0.02 nm. The two-band correction reduces it most, because it acts more strongly at −2 V, where electrons cross the film deeper in its gap.

These estimates do not cover an island narrower than the tip's field of view, trapped charge, defect states in the film, or the atomic orbitals of tip and surface. For a real HfO2 island the model offers a mechanism for a bias dependence and a rough estimate of its size. The size depends strongly on the band edge, and once the valence band is included even the sign of the change between −2 and +2 V can reverse. It is not a calibration from height to thickness.
